# The OPW secular equation as a plane-wave problem with core projectors

## Definitions and conventions

Let $H=T+V$ be the one-electron Hamiltonian of a crystal, with $T$ the kinetic energy and $V$ the periodic potential. This is a mean-field setting: $V$ is given and is the same for all states. $H$ is self-adjoint.

Fix a Bloch vector $\mathbf k$. The symbol $|G\rangle$ denotes the normalized plane wave of wave vector $\mathbf k+\mathbf G$, with $\mathbf G$ a reciprocal lattice vector, so $\langle G|G'\rangle=\delta_{GG'}$. A calculation uses a finite set of $N$ such waves.

The core states $|c\rangle$ are Bloch states at the same $\mathbf k$. They are orthonormal, and we assume until further notice that they are exact eigenstates of the same $H$:

$$H|c\rangle=E_c|c\rangle,\qquad \langle c|c'\rangle=\delta_{cc'}. \tag{1}$$

The core projector and the orthogonalized plane waves (OPWs) are

$$P=\sum_c|c\rangle\langle c|,\qquad |\chi_G\rangle=(1-P)|G\rangle. \tag{2}$$

Each OPW is orthogonal to every core state, because $\langle c|(1-P)=\langle c|-\langle c|=0$. OPWs are in general neither normalized nor orthogonal to each other. A trial function $\psi=\sum_G v_G|\chi_G\rangle$ therefore leads to the secular equation

$$\det\,\langle\chi_G|H-E|\chi_{G'}\rangle=0. \tag{3}$$

The claim is that, for every $E$ and every pair $G,G'$,

$$\langle\chi_G|H-E|\chi_{G'}\rangle=\langle G|\,T+V+\sum_c(E-E_c)|c\rangle\langle c|-E\,|G'\rangle. \tag{4}$$

The right side is the secular matrix of ordinary plane waves in the potential $V+\sum_c(E-E_c)|c\rangle\langle c|$.

## Derivation

Since $P$ is Hermitian, the left side of (4) is $\langle G|(1-P)(H-E)(1-P)|G'\rangle$. Multiply out the operator:

$$(1-P)(H-E)(1-P)=H-PH-HP+PHP-E(1-P)^2.$$

Orthonormality of the cores gives $P^2=P$, so $(1-P)^2=1-2P+P=1-P$ and

$$(1-P)(H-E)(1-P)=H-E-PH-HP+PHP+EP. \tag{5}$$

Now use (1). Acting to the right, $HP=\sum_cE_c|c\rangle\langle c|$. The adjoint is $PH$, and it is the same operator because each $E_c$ is real. Finally $PHP=P(HP)=\sum_cE_cP|c\rangle\langle c|=\sum_cE_c|c\rangle\langle c|$. The three terms combine with signs $-1-1+1=-1$:

$$(1-P)(H-E)(1-P)=H-E+\sum_c(E-E_c)|c\rangle\langle c|. \tag{6}$$

The part proportional to $E$ comes from the overlap of the OPWs, and the part with $-E_c$ from their Hamiltonian matrix. Taking the element between $\langle G|$ and $|G'\rangle$ gives (4).

Equation (6) is an operator identity, so (4) holds for any finite set of plane waves. Equal matrices have equal determinants, and the two secular equations have the same roots.

## What the added potential does

The added term is nonlocal, since it acts through overlaps with core states, and it depends on the energy sought. Its expectation value in a function $\varphi$ is

$$\sum_c(E-E_c)\,|\langle c|\varphi\rangle|^2 .$$

For a valence energy above all core energies this is never negative. The term is a repulsion that acts where the cores are, and it opposes the attraction of $V$ there. How far the two cancel depends on the case.

The vector $v$ that solves the secular equation has two readings. With plane waves it gives the pseudo-wavefunction $\varphi=\sum_Gv_G|G\rangle$. With OPWs it gives the true valence function, within the chosen set:

$$\psi=\sum_Gv_G|\chi_G\rangle=(1-P)\varphi. \tag{7}$$

## Solving for the energy

Collect the terms in $E$. With the matrices

$$A_{GG'}=\langle G|T+V-\sum_cE_c|c\rangle\langle c|\,|G'\rangle,\qquad S_{GG'}=\langle G|1-P|G'\rangle,$$

the problem is the linear generalized eigenvalue problem $Av=ESv$. For any $v$, $v^\dagger Sv=\|(1-P)\varphi\|^2$. This vanishes only if $\varphi$ is a combination of core states. Thus $S$ is positive definite unless the span of the plane waves contains such a combination. Assume that it does not, and let $\sigma>0$ be the smallest eigenvalue of $S$.

One may instead keep the energy-dependent form. Let $\lambda_n(E)$ be the ordered eigenvalues of the matrix of $T+V+\sum_c(E-E_c)|c\rangle\langle c|$, and look for $\lambda_n(E)=E$. The differences $\mu_n(E)=\lambda_n(E)-E$ are the eigenvalues of $A-ES$. If $E'>E$, then

$$A-E'S=(A-ES)-(E'-E)S,$$

and the subtracted matrix is at least $(E'-E)\sigma$ times the unit matrix. By the min-max principle $\mu_n(E')\le\mu_n(E)-(E'-E)\sigma$. Each $\mu_n$ is continuous, falls at least at the rate $\sigma$, and so passes through zero once. Each index gives one root, and the $N$ roots are the OPW energies.

For a nondegenerate level with normalized $\varphi$, first-order perturbation theory gives

$$\frac{d\lambda_n}{dE}=\langle\varphi|P|\varphi\rangle=1-v^\dagger Sv<1. \tag{8}$$

The slope is the core weight of the pseudo-wavefunction. It measures the local error made when the energy in the projector is frozen at a slightly wrong value. The estimate holds only while the error in $E$ is small against the distance to neighbouring levels. Core-like levels approach the inserted energy as the set grows (next section), so this range shrinks with $N$.

## The limit of a complete set

Apply the operator (6) to a core state:

$$\Big[H-E+\sum_{c'}(E-E_{c'})|c'\rangle\langle c'|\Big]|c\rangle=(E_c-E+E-E_c)|c\rangle=0 .$$

This holds for every $E$. On the left side of (6) the reason is plain: $1-P$ removes the core state. In a complete set the secular condition is therefore met at any energy and selects nothing. It must be read in a truncated set with $\sigma>0$, or on the space orthogonal to the cores.

The same fact makes $\varphi$ non-unique in a complete set: any core combination may be added to it without changing $\psi$. In large finite sets $\sigma$ becomes small and the problem ill-conditioned.

## Bounds on the energies

Suppose the $N_c$ core states are the lowest states of $H$ at this $\mathbf k$, and $N>N_c$. The OPWs span a space orthogonal to all of them. By the Rayleigh–Ritz principle in that orthogonal space, the $n$th OPW root lies at or above the $n$th exact valence energy.

There is also a comparison with bare plane waves. Join the cores and the OPWs into one space. It contains every plane wave, because $|G\rangle=|\chi_G\rangle+P|G\rangle$. In it $H$ does not couple the two parts, since $\langle c|H|\chi_G\rangle=E_c\langle c|\chi_G\rangle=0$. Its eigenvalues are the $E_c$ and the OPW roots, and the lowest OPW root is number $N_c+1$. A larger space cannot raise an ordered Ritz value, so

$$E^{\rm exact}_{\rm valence}\le E^{\rm OPW}_{1}\le E^{\rm plane\ waves}_{N_c+1}. \tag{9}$$

## When the cores are not exact

Keep the cores orthonormal but drop (1). Define

$$E_c=\langle c|H|c\rangle,\qquad |\delta_c\rangle=(H-E_c)|c\rangle .$$

Then $H|c\rangle=E_c|c\rangle+|\delta_c\rangle$, and the products in (5) become

$$HP=\sum_cE_c|c\rangle\langle c|+\sum_c|\delta_c\rangle\langle c|,\qquad PH=(HP)^\dagger,$$

$$PHP=\sum_cE_c|c\rangle\langle c|+\sum_{cc'}|c'\rangle\langle c'|\delta_c\rangle\langle c| .$$

Equation (5) holds as before. Its right side is now that of (6) plus

$$W=-\sum_c\big(|\delta_c\rangle\langle c|+|c\rangle\langle\delta_c|\big)+\sum_{cc'}|c'\rangle\langle c'|\delta_c\rangle\langle c| . \tag{10}$$

Exactness is necessary as well as sufficient for the operator identity. Acting on a core state,

$$W|c\rangle=-|\delta_c\rangle-\sum_{c'}|c'\rangle\langle\delta_{c'}|c\rangle+\sum_{c'}|c'\rangle\langle c'|\delta_c\rangle .$$

Here $\langle\delta_{c'}|c\rangle=\langle c'|H|c\rangle-E_{c'}\delta_{cc'}$ and $\langle c'|\delta_c\rangle=\langle c'|H|c\rangle-E_c\delta_{cc'}$, which are equal. The sums cancel and $W|c\rangle=-|\delta_c\rangle$. Hence $W=0$ if and only if every $|\delta_c\rangle=0$.

## Worked example: a crystal with closed-form cores

**Model.** We use Hartree atomic units and one dimension, $H=-\tfrac12\,d^2/dx^2+V$. This is a model of one electron in a given potential; no material is implied. Write $s,q,d$ for the Jacobi elliptic functions $\mathrm{sn},\mathrm{cn},\mathrm{dn}$ of $x$ with parameter $m$. They obey

$$q^2=1-s^2,\quad d^2=1-ms^2,\quad s'=qd,\quad q'=-sd,\quad d'=-msq .$$

Let $y=s^2$ and take

$$V=-3m\,q^2=-3m+3my,\qquad m=0.9 .$$

The period is $a=2K(m)=5.156$ bohr, with $K$ the complete elliptic integral of the first kind. Both $s$ and $q$ change sign under a shift by $a$, so $y$ and $sq$ have period $a$ and belong to $k=0$.

**Even states.** From $y'=2sqd$,

$$y''=2(q^2d^2-s^2d^2-ms^2q^2)=2-4(1+m)y+6my^2 .$$

Try $f=1-\gamma y$. The kinetic term is $-\tfrac12f''=\tfrac12\gamma y''$, so

$$Hf=\gamma\big[1-2(1+m)y+3my^2\big]-3mf+3my-3m\gamma y^2 .$$

The $y^2$ terms cancel. What remains, apart from $-3mf$, is $\gamma+[3m-2\gamma(1+m)]y$. It equals $\gamma f=\gamma-\gamma^2y$ if

$$\gamma^2-2(1+m)\gamma+3m=0,\qquad \gamma_\pm=1+m\pm\sqrt{1-m+m^2}.$$

The energy is $\gamma-3m$. With $\gamma_-=0.946061$, $\gamma_+=2.853939$ and $3m=2.7$:

- even core, $1-\gamma_-y$: $E_1=-1.753939$ hartree
- valence state, $1-\gamma_+y$: $E_v=0.153939$ hartree

**Odd core.** For $g=sq$ we have $g'=(q^2-s^2)d=(1-2y)d$ and

$$g''=-4sq\,d^2-m(1-2y)sq=-(4+m-6my)\,g .$$

Then $Hg=\big[\tfrac12(4+m)-3my-3m+3my\big]g=(2-\tfrac52m)\,g$, with energy $E_2=-0.25$ hartree. A plane-wave diagonalization in the numerical check confirms that these are the three lowest levels at $k=0$. The two lower ones are treated as core.

**One matrix element.** Take $G=G'=0$, where the kinetic energy vanishes. The mean potential is $\langle0|V|0\rangle=-0.985572$ hartree, and $|\langle0|1\rangle|^2=0.597266$ for the even core. The odd core does not contribute. Hence

$$A_{00}=-0.985572+1.753939\times0.597266=0.061996\ \text{hartree},$$

$$S_{00}=1-0.597266=0.402734 .$$

Direct integration of the OPW on a real-space grid gives the same two numbers. Over all elements, energies and basis sets tested, at $k=0$ and at $k=0.366$ bohr$^{-1}$, the two sides of (4) differ by at most about $10^{-13}$ hartree.

**A single OPW suffices here.** The ratio $A_{00}/S_{00}=0.15394$ hartree is already the exact valence energy. This is a property of the model. The constant function is a combination of two eigenstates,

$$1=\frac{\gamma_+(1-\gamma_-y)-\gamma_-(1-\gamma_+y)}{\gamma_+-\gamma_-},$$

and orthogonalization removes the first, leaving the valence state. In the effective potential the constant solves the problem at $E=E_v$. Its mean energy there is

$$-0.985572+(0.153939+1.753939)\times0.597266=0.153939\ \text{hartree}.$$

The repulsion ($+1.140$ hartree) and the attraction ($-0.986$ hartree) cancel largely but not completely in the mean; their sum is $E_v$. Acting on the constant, they give $E_v$ at every point. Indeed, with $|0\rangle=\alpha|1\rangle+\beta|v\rangle$, where $|1\rangle$ is the even core and $|v\rangle$ the normalized valence state, the effective Hamiltonian gives $\alpha E_1|1\rangle+\beta E_v|v\rangle+(E_v-E_1)\alpha|1\rangle=E_v|0\rangle$.

With five plane waves the self-consistent root is $0.153939$ hartree, or $4.189$ eV. The pseudo-wavefunction is the constant, with core weight $0.597$, equal to the computed slope (8). Its squared overlap with the true valence state is $0.403$; after the projection (7) it is $1.000$.

**Comparison with bare plane waves.** The table shows the lowest OPW root, the third bare plane-wave level, and the smallest eigenvalue $\sigma$ of $S$.

| $N$ | OPW (hartree) | bare (hartree) | $\sigma$ |
|---|---|---|---|
| 3 | 0.15394 | 0.24249 | $3.0\times10^{-2}$ |
| 5 | 0.15394 | 0.16419 | $1.3\times10^{-3}$ |
| 7 | 0.15394 | 0.15465 | $4.5\times10^{-5}$ |
| 9 | 0.15394 | 0.15398 | $1.4\times10^{-6}$ |

The order agrees with (9). The constant OPW column reflects the special property just derived and says nothing about the usual rate of convergence. The fall of $\sigma$ shows the approach to the degenerate complete-set limit.

**Freezing the energy.** Put $E=0$ in the projector instead of $E_v$. The slope (8) predicts $0.153939\,(1-0.597266)=0.0620$ hartree for the lowest level, but the computed value is $0.0066$ hartree. The tangent is an upper bound: the lowest eigenvalue is a minimum over functions linear in $E$, hence concave. The computed level lies close to the inserted energy $E=0$, as a core-like eigenvector would, since in a complete set the cores have eigenvalue $E$. The eigenvector bears this out: its weight on the even core is $0.996$. The second level, $0.0189$ hartree, has weight $0.996$ on the odd core, and the first level with almost no core weight ($0.003$) is the third, at $0.1646$ hartree. With the energy frozen at $E=0$ the lowest level is therefore not the valence level. For a frozen energy close enough to $E_v$ it still is, by continuity, and the slope (8) then gives the error to first order. The window is narrow and shrinks with $N$. At $E=E_v$ the next two levels lie $0.017$ and $0.018$ hartree above the lowest for $N=5$, and about $6\times10^{-5}$ hartree above it for $N=9$. With $N=5$, freezing $0.01$ hartree below or above $E_v$ shifts the lowest level by $1.20$ or $0.76$ times the tangent value. With $N=9$, freezing $0.001$ hartree below or above gives $1.64$ or $0.06$ times it.

**An inexact core.** Replace the even core by a normalized lattice sum of $\mathrm{sech}^2(1.1x)$, with $x$ in bohr. Its overlap with the exact core is $0.9966$, its mean energy $-1.736$ hartree, and the norm of its residual $|\delta\rangle$ is $0.240$ hartree. With five plane waves the lowest roots are:

- OPW equation from its definition: $0.1450$ hartree
- projector formula without $W$: $-2.7006$ hartree
- projector formula with $W$: $0.1450$ hartree

The first root lies $0.0089$ hartree below the exact valence energy. The lower bound in (9) is lost because these OPWs are no longer orthogonal to the exact core.

The second root is spurious: it lies even below the exact even core. A small residual can do such damage because $S$ is nearly singular. Let $Q$ project on the plane waves used, and let $|t\rangle=(1-Q)|c\rangle$ be the part of the trial core they miss, with $\tau=\langle t|t\rangle$. Take the trial vector $Q|c\rangle$. The other core has opposite parity and drops out. Then

$$\langle c|Q(1-P)Q|c\rangle=(1-\tau)-(1-\tau)^2=\tau(1-\tau).$$

Since $\langle c|\delta_c\rangle=0$, we have $\langle c|Q|\delta_c\rangle=-\langle t|\delta_c\rangle$, and (10) gives

$$\langle c|QWQ|c\rangle=2(1-\tau)\,\mathrm{Re}\langle t|\delta_c\rangle .$$

Omitting $W$ therefore changes the Rayleigh quotient of this vector by

$$-\frac{2\,\mathrm{Re}\langle t|\delta_c\rangle}{\tau}.$$

This diagonal shift starts from a high value. Since $(1-P)Q|c\rangle=-(1-P)|t\rangle$, the quotient with $W$ is essentially the energy of the tail, which consists of waves shorter than any in the set. The shift alone therefore need not produce a low root. The coupling to other directions must also be examined. Let $|u\rangle$ be a normalized even combination of the plane waves with $\langle c|u\rangle=0$, and let $|e\rangle=Q|c\rangle/\sqrt{\tau(1-\tau)}$. Then $S$ is the unit matrix on the pair $e,u$, and (10) gives $\langle c|QW|u\rangle=-(1-\tau)\langle\delta_c|u\rangle$. Omitting $W$ thus adds

$$\sqrt{\frac{1-\tau}{\tau}}\;\langle\delta_c|u\rangle$$

to the coupling of $e$ and $u$. The numerator involves the part of the residual inside the set, which does not shrink with the tail, while the denominator does. A $2\times2$ block with diagonal elements $h_1,h_2$ and coupling $w$ has its lower eigenvalue at or below $\tfrac12(h_1+h_2)-|w|$, and that eigenvalue is an upper bound to the lowest root. A coupling larger than the diagonal elements therefore drives the root negative. For five plane waves, take $u$ along the part of the residual that lies inside the set and is orthogonal to $c$. Omitting $W$ lowers $h_1$ from $5.69$ to $1.08$ hartree, leaves $h_2=1.33$ hartree, and raises the coupling from $0.60$ to $3.83$ hartree. The lower eigenvalue of the block is then $-2.62$ hartree, close to the full root; the diagonal shift alone would give $+0.60$ hartree. The numbers establish that a core with $0.9966$ overlap is not accurate enough here for the simple formula, and that restoring $W$ recovers the OPW result.

## Calculated quantities

```
elliptic parameter m = 0.9 (dimensionless)
period a = 5.156184 bohr; 2 pi/a = 1.218573 1/bohr
well depth 3m = 2.70 hartree
c_minus = 0.946061, c_plus = 2.853939 (dimensionless)
even core energy = -1.753939 hartree
odd core energy = -0.250000 hartree
exact valence energy = 0.153939 hartree
general k = 0.365572 1/bohr
largest error of matrix identity = 7.7e-14 hartree
Element G = G' = 0:
  mean potential = -0.985572 hartree
  |<0|even core>|^2 = 0.597266
  OPW Hamiltonian, quadrature = 0.061996 hartree
  OPW overlap, quadrature = 0.402734
Core Fourier coefficients, n = G a/(2 pi), moduli:
  n=0: even 0.772830, odd 0.000000
  n=1: even 0.431989, odd 0.678722
  n=2: even 0.118773, odd 0.193941
Five plane waves:
  lowest OPW root = 0.153939 hartree
  self-consistent projector root = 0.153939 hartree
  the same root = 4.1889 eV
  error against exact = -0.0000 millihartree
  core weight of phi = 0.597266
  slope d lambda/dE = 0.597265
  lambda with projector energy E=0: 0.006634 hartree
  |<exact valence|phi>|^2 = 0.402734
  |<exact valence|psi>|^2 = 1.000000
N, OPW root, third bare PW level (hartree), min overlap eigenvalue:
  3: 0.153939, 0.242490, 2.95e-02
  5: 0.153939, 0.164191, 1.29e-03
  7: 0.153939, 0.154646, 4.49e-05
  9: 0.153939, 0.153975, 1.38e-06
min overlap eigenvalue for N=61: 3e-16 (modulus)
Inexact even core, sech^2 scale = 1.1 1/bohr, N=5:
  overlap with exact core = 0.996596
  mean energy of trial core = -1.736116 hartree
  residual norm = 0.239979 hartree
  OPW root from definition = 0.145024 hartree
  simple projector formula = -2.700553 hartree
  formula with residual terms = 0.145024 hartree
```
